\section*{Near-Field Heat Conductance Between SiC Half-Spaces and Its Surface-Phonon Part}

\section*{Problem}

Two identical half-spaces face each other across a vacuum gap $d$. Their surfaces are smooth and parallel, and the material is isotropic, non-magnetic and local in its response. The body temperatures differ slightly around $T$. With time factor $e^{-i\omega t}$, the dielectric function is
\begin{equation}
\varepsilon(\omega)=\varepsilon_\infty\frac{\omega_L^2-W}{\omega_T^2-W},\qquad W=\omega^2+i\gamma\omega .
\label{eps}
\end{equation}
For SiC take the rough, rounded inputs $\varepsilon_\infty=6.7$, $\omega_T=790$, $\omega_L=970$ and $\gamma=5\ \mathrm{cm^{-1}}$. Frequencies are quoted as wavenumbers $\omega/2\pi c$; in formulas $\omega$ and $\gamma$ are angular frequencies. SI units are used.

\begin{enumerate}
\item[(a)] Starting from thermal currents in one body, derive the heat conductance per area $h$ as an integral over frequency $\omega$ and in-plane wavevector $k$.
\item[(b)] Find the surface-phonon modes of the gap in the electrostatic limit, and use them to define a surface-phonon part of $h$.
\item[(c)] Do the $k$ integral at fixed $\omega$ in this limit. How does the surface part depend on $d$?
\item[(d)] Do the $\omega$ integral of the transmission at fixed $k$, and obtain a closed estimate of the surface part for weak damping.
\item[(e)] Evaluate $h$ at $T=300$ K and $d=20$ nm. What share is due to surface phonons, and how firm is that attribution?
\end{enumerate}

\section*{Solution}

\subsection*{(a) From thermal currents to a transmission}

Let $k_0=\omega/c$, $\varepsilon''=\mathrm{Im}\,\varepsilon>0$, and let
\[
\Theta(\omega,T)=\frac{\hbar\omega}{e^{\hbar\omega/k_BT}-1}
\]
be the mean thermal energy of an oscillator. The zero-point term is dropped because it cancels in the net heat flow. The starting point is the fluctuation--dissipation theorem for a medium of conductivity $\omega\varepsilon_0\varepsilon''$: the current components are uncorrelated between different points and directions, with two-sided spectral density $2\omega\varepsilon_0\varepsilon''\Theta$.

These currents create the field $\mathbf E=i\omega\mu_0\int G\,\mathbf j\,d^3r'$, where $\nabla\times\nabla\times G-k_0^2\varepsilon G=\mathbf 1\delta$. The power density absorbed in the other body is $\omega\varepsilon_0\varepsilon''$ times the spectral density of $\mathbf E$, integrated over $d\omega/2\pi$. Folding negative onto positive frequencies gives a factor 2, so the prefactor is
\[
2\omega\varepsilon_0\varepsilon''\;\omega^2\mu_0^2\;2\omega\varepsilon_0\varepsilon''=4k_0^4\varepsilon''^2 .
\]
Let $g(z,z')$ be the in-plane Fourier transform of $G$. The power per area passing from body 1 to body 2 is then $\int_0^\infty\frac{d\omega}{2\pi}\Theta(T_1)\int_0^\infty\frac{k\,dk}{2\pi}\sum_{s,p}\mathcal T$, where
\begin{equation}
\sum_{s,p}\mathcal T=4k_0^4\varepsilon''^2\int_2 dz\int_1dz'\,\mathrm{Tr}\,gg^\dagger .
\label{source}
\end{equation}
The reverse flow has the same $\mathcal T$, since the bodies are identical. Subtracting the flows and dividing by the small temperature difference gives
\begin{equation}
h=\sum_{s,p}\int_0^\infty\!\frac{d\omega}{2\pi}\,\Theta'(\omega)\int_0^\infty\!\frac{k\,dk}{2\pi}\,\mathcal T(\omega,k),\qquad
\Theta'=\frac{\partial\Theta}{\partial T}=k_B\frac{x^2e^x}{(e^x-1)^2},
\label{h}
\end{equation}
with $x=\hbar\omega/k_BT$.

To find $\mathcal T$, let $k_{z0}=\sqrt{k_0^2-k^2}$ and $k_{z1}=\sqrt{\varepsilon k_0^2-k^2}=a+ib$ with $b>0$. A source at depth $|z'|$ launches a wave of amplitude $i/(2k_{z1})$. It decays as $e^{-b|z'|}$, crosses the gap with amplitude $t$, and decays again in body 2. Each depth integral of the squared field gives $1/2b$. For $s$ polarization
\[
\mathcal T_s=4k_0^4\varepsilon''^2\frac{|t|^2}{4|k_{z1}|^2}\frac1{4b^2}=\frac{a^2}{|k_{z1}|^2}|t|^2,
\]
because the imaginary part of $k_{z1}^2=\varepsilon k_0^2-k^2$ is $2ab=\varepsilon''k_0^2$.

For $p$ polarization the field direction is $(k_{z1},0,-k)/(\sqrt\varepsilon k_0)$. Its squared modulus is $N=(|k_{z1}|^2+k^2)/(|\varepsilon|k_0^2)$, and it enters once at the source and once at the absorber, so $\mathcal T$ gains $N^2$. To simplify, write $\varepsilon=\varepsilon'+i\varepsilon''$ and use $2ab=\varepsilon''k_0^2$, then $\varepsilon'k_0^2=a^2-b^2+k^2$:
\[
2b\,\mathrm{Re}(\varepsilon^*k_{z1})=2ab\,\varepsilon'+2b^2\varepsilon''=\varepsilon''(\varepsilon'k_0^2+2b^2)=\varepsilon''(|k_{z1}|^2+k^2).
\]
Hence $k_0^2\varepsilon''N/2b=\mathrm{Re}(\varepsilon^*k_{z1})/|\varepsilon|$. With $Y=k_{z1}$ for $s$ and $Y=k_{z1}/\varepsilon$ for $p$, both polarizations obey
\begin{equation}
\mathcal T=|t|^2\,(\mathrm{Re}\,Y)^2/|Y|^2 .
\label{TY}
\end{equation}

Let $Y_0=k_{z0}$. Matching the fields at one surface gives the reflection amplitude $r=(Y_0-Y)/(Y_0+Y)$, seen from the vacuum, and transmission factors $2Y/(Y+Y_0)$ into the gap and $2Y_0/(Y+Y_0)$ out of it. Summing the round trips,
\[
t=\frac{4YY_0}{(Y+Y_0)^2}\,\frac{e^{ik_{z0}d}}{1-r^2e^{2ik_{z0}d}} .
\]
For $k<k_0$, $Y_0$ is real and $1-|r|^2=4Y_0\,\mathrm{Re}Y/|Y+Y_0|^2$. For $k>k_0$, $Y_0=i\kappa$ and $\mathrm{Im}\,r=2\kappa\,\mathrm{Re}Y/|Y+Y_0|^2$. Inserting $t$ into \eqref{TY} therefore gives
\begin{equation}
\mathcal T=\begin{cases}
\dfrac{(1-|r|^2)^2}{|1-r^2e^{2ik_{z0}d}|^2}, & k<k_0,\\[3mm]
\dfrac{4(\mathrm{Im}\,r)^2e^{-2\kappa d}}{|1-r^2e^{-2\kappa d}|^2}, & k>k_0 .
\end{cases}
\label{T}
\end{equation}

Neither form exceeds one. For $k<k_0$ this follows from $|1-z|\ge1-|z|$. For $k>k_0$ put $s=re^{-\kappa d}$; multiplying out shows that
\begin{equation}
|1-s^2|^2-4(\mathrm{Im}\,s)^2=(|s|^2-1)^2\ge0 .
\label{bound}
\end{equation}
If $\mathcal T=1$ for both polarizations at all $k<k_0$ and zero beyond, \eqref{h} gives the blackbody value $4\sigma T^3$. A larger conductance needs evanescent waves, whose available range of $k$ grows as the gap shrinks. By \eqref{bound}, an absorbing surface reaches $\mathcal T=1$ there when $|r|=e^{\kappa d}$, which requires $|r|>1$.

\subsection*{(b) Gap modes and the definition of their share}

When $k\gg\sqrt{|\varepsilon|}\,k_0$ and $k\gg k_0$, both normal wavevectors tend to $ik$. Then $r_p\to r=(\varepsilon-1)/(\varepsilon+1)$, while $r_s\to0$. Since $|\varepsilon-1|^2-|\varepsilon+1|^2=-4\,\mathrm{Re}\,\varepsilon$, the condition $|r|>1$ means $\mathrm{Re}\,\varepsilon<0$. Without damping this is the band $\omega_T<\omega<\omega_L$.

Inserting \eqref{eps},
\[
r=\frac{(\varepsilon_\infty\omega_L^2-\omega_T^2)-(\varepsilon_\infty-1)W}{(\varepsilon_\infty\omega_L^2+\omega_T^2)-(\varepsilon_\infty+1)W}
=r_\infty\frac{\omega_A^2-W}{\omega_S^2-W},
\]
where
\[
r_\infty=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+1},\quad
\omega_S^2=\frac{\varepsilon_\infty\omega_L^2+\omega_T^2}{\varepsilon_\infty+1},\quad
\omega_A^2=\frac{\varepsilon_\infty\omega_L^2-\omega_T^2}{\varepsilon_\infty-1}.
\]
Writing $\omega_A^2-W=(\omega_S^2-W)+(\omega_A^2-\omega_S^2)$ separates a constant from a single pole:
\begin{equation}
r=r_\infty+\frac{B}{\omega_S^2-W},\qquad B=r_\infty(\omega_A^2-\omega_S^2).
\label{pole}
\end{equation}
The pole is the surface phonon of a single surface, where $\varepsilon=-1$ without damping.

With two surfaces, a free oscillation exists when the denominator of \eqref{T} vanishes. Let $q=e^{-kd}$. For $\gamma=0$ the condition is $rq=\pm1$, and solving \eqref{pole} for $W=\omega^2$ gives
\begin{equation}
\omega_+^2=\omega_S^2-\frac{qB}{1-r_\infty q},\qquad
\omega_-^2=\omega_S^2+\frac{qB}{1+r_\infty q}.
\label{modes}
\end{equation}
For large $kd$ both tend to $\omega_S$, since the surfaces no longer feel each other. As $q\to1$, the lower branch has $r=1$, so $\varepsilon=\infty$ and $\omega_+=\omega_T$. The upper branch has $r=-1$, so $\varepsilon=0$ and $\omega_-=\omega_L$. Both shifts grow steadily with $q$, so the branches fill the band between $\omega_T$ and $\omega_L$.

This suggests a definition: the surface-phonon part $h_{SP}$ is the contribution to \eqref{h} from $p$ polarization, $k>k_0$ and $\omega_T<\omega<\omega_L$. It is a convention, because damped modes have tails outside the band and some non-resonant absorption lies inside it. Part (d) supplies a mode formula that does not use the band edges as limits of integration.

\subsection*{(c) Fixed frequency: the gap dependence}

Let $u=2kd$, so that $k\,dk=u\,du/4d^2$, and let $R=r^2$. Then
\[
\int_0^\infty\frac{k\,dk}{2\pi}\mathcal T=\frac{1}{8\pi d^2}\int_0^\infty u\,\frac{4(\mathrm{Im}\,r)^2e^{-u}}{|1-Re^{-u}|^2}\,du .
\]
For any complex $z$, $\mathrm{Im}[z/(1-z)]=\mathrm{Im}\,z/|1-z|^2$. With $z=Re^{-u}$,
\[
\frac{e^{-u}}{|1-Re^{-u}|^2}=\frac1{\mathrm{Im}R}\,\mathrm{Im}\frac{Re^{-u}}{1-Re^{-u}} .
\]
For $|R|<1$, the geometric series and $\int_0^\infty ue^{-nu}du=1/n^2$ give
\[
\int_0^\infty\frac{u\,Re^{-u}}{1-Re^{-u}}\,du=\sum_{n\ge1}\frac{R^n}{n^2}=\mathrm{Li}_2(R).
\]
The result continues to $|R|>1$ on the principal branch: for complex $R$ the ray $Re^{-u}$ does not touch the cut $[1,\infty)$. Since $\mathrm{Im}R=2\,\mathrm{Re}r\,\mathrm{Im}r$,
\begin{equation}
\int_0^\infty\frac{k\,dk}{2\pi}\mathcal T=\frac1{8\pi d^2}\;\frac{2\,\mathrm{Im}\,r}{\mathrm{Re}\,r}\,\mathrm{Im}\,\mathrm{Li}_2(r^2).
\label{li}
\end{equation}
At isolated frequencies where $\mathrm{Re}\,r=0$ the finite limit is meant. The gap appears in the prefactor alone, so in the electrostatic limit $h_{SP}\propto d^{-2}$. This power counts the area of $k$ space within reach, which scales as $1/d^2$.

\subsection*{(d) Fixed wavevector: two damped oscillators}

Let $D=\omega_S^2-W$. From \eqref{pole} and \eqref{modes},
\[
1\mp rq=\frac{(1\mp r_\infty q)(\omega_\pm^2-W)}{D},\qquad \mathrm{Im}\,r=\frac{B\gamma\omega}{|D|^2}.
\]
The factors $|D|^4$ cancel in $\mathcal T=4q^2(\mathrm{Im}r)^2/|1-r^2q^2|^2$. Half the splitting of the squared frequencies is
\[
Q=\frac{\omega_-^2-\omega_+^2}{2}=\frac{qB}{1-r_\infty^2q^2}.
\]
With $H_\pm=1/(\omega_\pm^2-W)$, whose difference is $H_+-H_-=2QH_+H_-$,
\[
\mathcal T=4Q^2\gamma^2\omega^2|H_+|^2|H_-|^2=\gamma^2\omega^2|H_+-H_-|^2 .
\]

$H_\pm$ is the Fourier transform of the response $x_\pm(t)$ of $\ddot x+\gamma\dot x+\omega_\pm^2x=\delta(t)$, and $-i\omega H_\pm$ is that of $v_\pm=\dot x_\pm$. Parseval's theorem, halved for positive frequencies, gives
\begin{equation}
\int_0^\infty\mathcal T\,d\omega=\pi\gamma^2\int_0^\infty(v_+-v_-)^2dt .
\label{pars}
\end{equation}

For two such oscillators with squared frequencies $\alpha$ and $\beta$, define the time integrals $V=\int v_\alpha v_\beta$, $X=\int x_\alpha x_\beta$, $C=\int x_\alpha v_\beta$ and $C'=\int v_\alpha x_\beta$. Just after the impulse $x=0$ and $v=1$; at late times all vanish. Integrating the time derivatives of $x_\alpha x_\beta$, $v_\alpha v_\beta$, $x_\alpha v_\beta$ and $v_\alpha x_\beta$ yields
\begin{align*}
C+C'&=0, & 2\gamma V+\alpha C+\beta C'&=1,\\
V-\gamma C-\beta X&=0, & V-\gamma C'-\alpha X&=0 .
\end{align*}
With $C'=-C$, the sum and difference of the last two equations are $2V=(\alpha+\beta)X$ and $2\gamma C=(\alpha-\beta)X$. Thus $C=(\alpha-\beta)V/[\gamma(\alpha+\beta)]$, and the second equation gives
\[
V=\frac{\gamma(\alpha+\beta)}{2\gamma^2(\alpha+\beta)+(\alpha-\beta)^2}.
\]
For equal frequencies $V=1/2\gamma$. For the pair $\omega_\pm$, put $\alpha+\beta=2\Omega^2$ and $(\alpha-\beta)^2=4Q^2$. Expanding the square in \eqref{pars},
\begin{equation}
\int_0^\infty\!\mathcal T\,d\omega=\pi\gamma^2\left[\frac1\gamma-\frac{\gamma\Omega^2}{Q^2+\gamma^2\Omega^2}\right]
=\pi\gamma\,\frac{Q^2}{Q^2+\gamma^2\Omega^2}.
\label{area}
\end{equation}
This is exact for the electrostatic $r$ of this model. Well-split modes give $\pi\gamma/2$ each. When the splitting falls below the damping, energy is dissipated before it can cross the gap, and the transfer dies out.

For a closed estimate of $h_{SP}$, replace $\Theta'(\omega)$ by $\Theta'(\omega_S)$, $\Omega$ by $\omega_S$ and $Q$ by $qB$. Let $S=B/\gamma\omega_S$. The last replacement needs $S\gg1$: the omitted factor $1-r_\infty^2q^2$ differs appreciably from one where $q$ is not small, and there the transfer is already saturated up to terms of order $1/S^2$. Using $u=2kd$ again,
\begin{equation}
h_{SP}\approx\frac{\gamma\Theta'(\omega_S)}{2}\,\frac1{8\pi d^2}\int_0^\infty\frac{u\,du}{1+e^u/S^2}
=\frac{\gamma\,\Theta'(\omega_S)}{16\pi d^2}\bigl[-\mathrm{Li}_2(-S^2)\bigr],
\label{est}
\end{equation}
by the dilogarithm integral of part (c), continued to $|R|>1$, with $R\to-S^2$. The integrand is cut off at $e^{k_cd}=S$, that is $k_c=\ln S/d$. For $S\gg1$ the bracket is close to $2(\ln S)^2+\pi^2/6$.

\subsection*{(e) The 20 nm gap at 300 K}

The inputs give $r_\infty=0.740$, $\omega_S=948.6\ \mathrm{cm^{-1}}$ and $B=7.160\times10^4\ \mathrm{cm^{-2}}$, so
\[
S=\frac{7.160\times10^4}{5\times948.6}=15.1,\qquad \ln S=2.714,\qquad -\mathrm{Li}_2(-S^2)=16.38 .
\]
The large-$S$ form gives $2(2.714)^2+1.645=16.38$ as well. With $\gamma=9.418\times10^{11}\ \mathrm{s^{-1}}$ and $\Theta'(\omega_S)=0.2236\,k_B=3.087\times10^{-24}$ J/K,
\[
h_{SP}\approx\frac{(9.418\times10^{11})(3.087\times10^{-24})(16.38)}{16\pi(20\times10^{-9})^2}
\approx2.37\times10^3\ \mathrm{W\,m^{-2}K^{-1}} .
\]

The full integral \eqref{h}, with retarded reflection amplitudes and all frequencies that matter at 300 K, divides as follows.
\begin{center}
\begin{tabular}{lr}
Channel & $\mathrm{W\,m^{-2}K^{-1}}$\\
\hline
propagating, $s$ and $p$ & 5.1\\
evanescent $s$ & 31.4\\
evanescent $p$, outside the band & 33.4\\
evanescent $p$, inside the band & 2377\\
\hline
total & 2447
\end{tabular}
\end{center}
Hence $h\approx2.45\times10^3\ \mathrm{W\,m^{-2}K^{-1}}$, or $0.245\ \mathrm{W\,cm^{-2}K^{-1}}$. This is about 400 times the blackbody value of $6.12\ \mathrm{W\,m^{-2}K^{-1}}$. The surface-phonon share is $2377/2447=97\%$.

Three results support the attribution. First, the mode estimate \eqref{est} lies 0.4\% below the in-band value, although it uses a single frequency, $\omega_S$, in the thermal weight. Since \eqref{area} is exact for the whole electrostatic $p$ channel, this agreement shows that the weight of that channel lies near $\omega_S$ and inside the band; it does not independently separate resonant from non-resonant transfer. The estimate also counts the mode tails outside the band, and its approximations may partly cancel, so this figure does not measure each one separately.

Second, replace $\mathrm{Re}\,\varepsilon$ by $|\mathrm{Re}\,\varepsilon|$ at each frequency and keep $\mathrm{Im}\,\varepsilon$. The absorption parameter is unchanged, but $|r|>1$ is no longer possible in the electrostatic limit. The in-band value drops to $22\ \mathrm{W\,m^{-2}K^{-1}}$, or 0.9\% of the original. This altered $\varepsilon$ is a mathematical control, not a causal material. Nor is its result a background to subtract, because changing the sign of $\mathrm{Re}\,\varepsilon$ also alters the non-resonant absorption and admits waves that travel inside the bodies.

Third, the evanescent $p$ spectrum peaks at $948.6\ \mathrm{cm^{-1}}$, at $\omega_S$, with a full width at half maximum of about $8\ \mathrm{cm^{-1}}$. The scale of this width follows from \eqref{modes}: at the cutoff $q=1/S$, the modes are displaced from $\omega_S$ by about $qB/2\omega_S=\gamma/2$. The large wavevectors, which have the greatest weight $k\,dk$, thus crowd within about one damping width of $\omega_S$.

The saturation and cutoff are visible in \eqref{area}. The integral divided by $\pi\gamma$ is 0.996 at $kd=0.3$, 0.973 at $kd=1$, 0.61 at $kd=2.5$ and 0.07 at $kd=4$.

\paragraph{Other gaps.} The electrostatic integral of \eqref{li} over the band agrees with the retarded result to the digits given, because nearly all the weight lies near $\omega_S$, where $|\varepsilon|\approx1$ and the small parameter is $\omega_Sd/c=0.012$. Close to $\omega_T$, where $\sqrt{|\varepsilon|}\,k_0d$ reaches about 0.2, the electrostatic spectrum is off by factors of two or more, but that region contributes very little. The surface part is $9507\ \mathrm{W\,m^{-2}K^{-1}}$ at 10 nm and 594 at 40 nm, following $d^{-2}$. The totals are 9620 and 650, so the surface share falls from 99\% at 10 nm to 91\% at 40 nm. The remaining channels, 113, 70 and 55 at 10, 20 and 40 nm, decrease much more slowly in sum. They still contain the mode tails outside the band, about 53, 13 and 3, which scale as $d^{-2}$, while the propagating and $s$ channels hardly change.

\paragraph{Sensitivity to damping.} For $S\gg1$, \eqref{est} gives
\[
\frac{d\ln h_{SP}}{d\ln\gamma}\approx1-\frac{4\ln S}{-\mathrm{Li}_2(-S^2)}=1-\frac{10.86}{16.38}=0.34 .
\]
More damping widens each resonance but lowers the cutoff $k_c$. The first effect wins here, and a 10\% error in $\gamma$ shifts the surface part by about 3\%. The rounded inputs therefore justify two significant figures for $h$ at best.

\paragraph{Limits of the model.} At 20 nm the cutoff length is $1/k_c=7.4$ nm. The cutoff is gradual: wavevectors above $k_c$ still carry about 28\% of the surface part, but those with $1/k$ below 4 nm carry less than 1\%. The lengths that matter are therefore large compared with atomic spacings. They shrink in proportion to $d$, so the local $\varepsilon(\omega)$ must fail for gaps approaching atomic size. The calculation also leaves out crystal anisotropy, free carriers, surface roughness and the temperature dependence of the inputs. The values are results for this model of SiC, not measured conductances. The main values are listed with more digits in the numerical output below.

\section*{Computed values}
\begin{verbatim}
temperature: 300 K
gap: 20 nm
eps_inf: 6.7
w_TO: 790 cm^-1
w_LO: 970 cm^-1
damping gamma: 5 cm^-1
damping gamma: 9.4183e+11 rad/s
r_inf: 0.7403
single-surface mode w_S: 948.56 cm^-1
pole strength B: 71599.3 cm^-2
B/(gamma w_S): 15.096
-Li2(-(B/(gamma w_S))^2): 16.377
Theta'(w_S): 3.0867e-24 J/K
Theta'(w_S)/k_B: 0.2236
vacuum wavevector times gap at w_S: 0.01192
cutoff k_c d = ln(B/(gamma w_S)): 2.714
cutoff length 1/k_c: 7.37 nm
frequency area/(pi gamma) at kd=0.3: 0.9963
frequency area/(pi gamma) at kd=1.0: 0.9732
frequency area/(pi gamma) at kd=2.5: 0.6075
frequency area/(pi gamma) at kd=4.0: 0.0710
propagating s: 2.540 W/m^2/K
propagating p: 2.561 W/m^2/K
evanescent s: 31.38 W/m^2/K
evanescent p, all frequencies: 2410.1 W/m^2/K
evanescent p, outside band: 33.39 W/m^2/K
surface-phonon part: 2376.7 W/m^2/K
total conductance: 2446.6 W/m^2/K
surface-phonon share: 97.14 %
blackbody conductance: 6.124 W/m^2/K
total/blackbody: 399.5
electrostatic surface part: 2376.7 W/m^2/K
closed mode estimate: 2368.0 W/m^2/K
estimate/surface part - 1: -0.37 %
control without surface resonance: 22.36 W/m^2/K
control/surface part: 0.94 %
spectral peak: 948.6 cm^-1
spectral full width at half maximum: 7.8 cm^-1
total at 10 nm: 9620.2 W/m^2/K
surface-phonon part at 10 nm: 9506.8 W/m^2/K
total at 40 nm: 649.6 W/m^2/K
surface-phonon part at 40 nm: 594.2 W/m^2/K
largest source-sum deviation: 2.8e-14
largest dilogarithm deviation: 3.3e-16
relative change on finer k grid: 1.7e-06
\end{verbatim}
